\section*{The coercivity-limited memory window of an ideal ferroelectric transistor, derived twice}

\section{Definitions and conventions}

The gate stack is one-dimensional: metal, ferroelectric of thickness $t$, interlayer of capacitance $C$ per area, and p-type semiconductor. Fields and displacements are positive when they point from the gate to the semiconductor. Volts, nanometres and C/m$^2$ are the natural units here.

In the ferroelectric
\begin{equation}
D=\varepsilon E+P ,
\label{eq:D}
\end{equation}
where $\varepsilon$ is the background permittivity and $P$ the switchable polarization, which depends on history and lies between $-P_s$ and $P_s$. The coercive field $E_c>0$ is the field at which $P$, not $D$, vanishes on the rising branch of the saturated loop.

No charge is trapped and none leaks through the stack. By Gauss's law the same $D$ then crosses the ferroelectric, the interlayer and the semiconductor surface. Adding the voltage drops gives
\begin{equation}
V_G=V_{FB}+\psi+\frac{D}{C}+tE ,
\label{eq:V}
\end{equation}
where $\psi$ is the potential of the semiconductor surface relative to its bulk and $V_{FB}$ accounts for the work-function difference.

The semiconductor links $\psi$ to $D$. Let $\phi(x)$ be the potential at depth $x$, $V_T=k_BT/e$ the thermal voltage, $N_A$ the doping and $n_i$ the intrinsic density, with $r=(n_i/N_A)^2$. For Boltzmann carriers and a neutral bulk, Poisson's equation is
\begin{equation}
\varepsilon_S\phi''=eN_A\left[1-e^{-\phi/V_T}+r\left(e^{\phi/V_T}-1\right)\right].
\end{equation}
Multiply by $\phi'$, so that the left side becomes $\varepsilon_S(\phi'^2/2)'$, and integrate from the bulk, where $\phi=\phi'=0$, to the surface. With $u=\psi/V_T$,
\begin{equation}
\frac{\varepsilon_S}{2}\phi_s'^2=eN_AV_T\left[e^{-u}+u-1+r(e^u-u-1)\right].
\end{equation}
The surface displacement is $D=-\varepsilon_S\phi_s'$. It has the sign of $\psi$, since a positive surface potential falls towards the bulk. Therefore
\begin{equation}
D=\operatorname{sgn}(\psi)\sqrt{2\varepsilon_SeN_AV_T\left[e^{-u}+u-1+r(e^u-u-1)\right]} .
\label{eq:Ds}
\end{equation}
The bracket has derivative $1-e^{-u}+r(e^u-1)$, which has the sign of $u$. Hence $D$ rises strictly with $\psi$, and $\psi$ is a single-valued function of $D$.

Threshold is the point where the surface electron density equals the bulk hole density, $(n_i^2/N_A)e^{\psi_T/V_T}=N_A$, so $\psi_T=2V_T\ln(N_A/n_i)$. The corresponding displacement from (\ref{eq:Ds}) is called $Q_T$. The memory window $W$ is the threshold voltage in a slow upward gate sweep, after a negative write, minus that in a slow downward sweep, after a positive write.

The result to be derived is
\begin{equation}
W\to 2E_ct ,
\label{eq:result}
\end{equation}
for sufficient polarization and a sufficient displacement swing during writing. The two derivations give different precise meanings to ``sufficient''.

\section{First derivation: inverting the saturated loop}

\subsection{The window as a loop width}

Suppose that writing saturates the ferroelectric in both directions. The upward sweep then follows the rising branch $P_{\rm up}(E)$, taken as continuous and increasing. Let $E_{\rm up}(D)$ be the field on this branch at displacement $D$, and $E_{\rm dn}(D)$ the field on the falling branch. On either branch $\psi$, $D/C$ and $tE$ in (\ref{eq:V}) all increase with $D$, so each sweep crosses threshold once. The two threshold voltages are
\begin{align}
V_{\rm up}&=V_{FB}+\psi_T+Q_T/C+tE_{\rm up}(Q_T),\\
V_{\rm dn}&=V_{FB}+\psi_T+Q_T/C+tE_{\rm dn}(Q_T).
\end{align}
The first three terms are equal because threshold fixes both $\psi$ and $D$. Subtraction leaves
\begin{equation}
W=t\left[E_{\rm up}(Q_T)-E_{\rm dn}(Q_T)\right].
\label{eq:width}
\end{equation}
The semiconductor affects the window of a saturated loop only through $Q_T$, the displacement at which the loop is cut. The interlayer drops out.

For a symmetric loop, $P_{\rm dn}(E)=-P_{\rm up}(-E)$, and by (\ref{eq:D}) also $D_{\rm dn}(E)=-D_{\rm up}(-E)$. Put $E=-E_{\rm up}(-Q_T)$. The right side becomes $-(-Q_T)=Q_T$, so this $E$ is the falling-branch field at $Q_T$:
\begin{equation}
E_{\rm dn}(Q_T)=-E_{\rm up}(-Q_T),\qquad
W=t\left[E_{\rm up}(Q_T)+E_{\rm up}(-Q_T)\right].
\label{eq:sym}
\end{equation}

\subsection{The limit of large polarization}

Write $P_{\rm up}(E)=P_sf(E)$, with $f$ continuous, strictly increasing and zero at $E_c$. Keep $f$, $\varepsilon$ and $Q_T$ fixed while $P_s$ grows. For $q=\pm Q_T$ and any $\eta>0$,
\begin{align}
D_{\rm up}(E_c+\eta)-q&=\varepsilon(E_c+\eta)-q+P_sf(E_c+\eta),\\
D_{\rm up}(E_c-\eta)-q&=\varepsilon(E_c-\eta)-q+P_sf(E_c-\eta).
\end{align}
Since $f(E_c+\eta)>0$ and $f(E_c-\eta)<0$, the first difference is positive and the second negative once $P_s$ is large enough. The root $E_{\rm up}(q)$ then lies within $\eta$ of $E_c$. As $\eta$ is arbitrary, both fields in (\ref{eq:sym}) tend to $E_c$, which proves (\ref{eq:result}).

Physically, a steep branch can supply the small threshold displacement with almost no departure from the coercive field.

\subsection{Approach from below}

At $E=E_c$ the rising branch has $P=0$ but $D=\varepsilon E_c$. If $|Q_T|<\varepsilon E_c$, both displacements $\pm Q_T$ are therefore reached before $E_c$, and $W<2E_ct$.

For larger $|Q_T|$ the same bound holds if the branch is odd about $E_c$. Let $x=E-E_c$ and $g(x)=\varepsilon x+P_{\rm up}(E_c+x)$, which is odd and strictly increasing. The two roots obey
\begin{equation}
g(x_1)=Q_T-\varepsilon E_c,\qquad g(x_2)=-Q_T-\varepsilon E_c .
\label{eq:roots}
\end{equation}
Their sum gives $g(x_1)+g(x_2)=-2\varepsilon E_c<0$. Thus $g(x_1)<-g(x_2)=g(-x_2)$, so $x_1+x_2<0$ and
\begin{equation}
W=2E_ct+t(x_1+x_2)<2E_ct .
\end{equation}

The rate of approach needs a definite branch. If the domains have a logistic distribution of coercive fields with width $\delta\ll E_c$, the switched fraction is $F=1/(1+e^{-x/\delta})$, and
\begin{equation}
P_{\rm up}=P_s(2F-1)=P_s\frac{1-e^{-x/\delta}}{1+e^{-x/\delta}}
=P_s\tanh\frac{x}{2\delta}.
\end{equation}
For $P_s\gg\varepsilon E_c+|Q_T|$ the roots lie close to $x=0$, where $g(x)\simeq ax$ with $a=\varepsilon+P_s/(2\delta)$. Adding the two equations in (\ref{eq:roots}) gives $x_1+x_2\simeq-2\varepsilon E_c/a$, hence
\begin{equation}
W\simeq2E_ct\left(1-\frac{\varepsilon}{a}\right)
=\frac{2E_ct}{1+2\varepsilon\delta/P_s}.
\label{eq:rate}
\end{equation}
The threshold charge has dropped out at this order because it enters the two roots with opposite signs.

The next term follows from $\tanh z=z-z^3/3+\dots$, which gives $g(x)=ax-bx^3+\dots$ with $b=P_s/(24\delta^3)$. Inversion gives $x=y/a+by^3/a^4+\dots$ for $g(x)=y$. With $A=\varepsilon E_c$, the cubes add to
\begin{equation}
(Q_T-A)^3+(-Q_T-A)^3=-2A(A^2+3Q_T^2).
\end{equation}
For large $P_s$, $b/a^4\to2\delta/(3P_s^3)$. The leading correction to (\ref{eq:rate}) is therefore
\begin{equation}
\Delta W\simeq-\frac{4\delta tA}{3P_s^3}\left(A^2+3Q_T^2\right),
\end{equation}
which is negative and falls by a factor of 8 when $P_s$ doubles.

\section{Second derivation: following one write cycle}

\subsection{Voltage increments}

Now let all domains switch at the same field magnitude $E_c$, but do not require that all of them switch. The domains are many and small and share a common field. Along a slow sweep there are two kinds of motion:
\begin{itemize}
\item For $|E|<E_c$ the polarization is frozen, so (\ref{eq:D}) gives $dE=dD/\varepsilon$.
\item At $E=E_c$ with rising $D$, or at $E=-E_c$ with falling $D$, domains switch. The field is pinned and $dD=dP$.
\end{itemize}
Let $D_+$ and $D_-$ be the turning displacements, both reached with the field pinned, and let $D_-<Q_T<D_+$. Follow the sweep from the upward threshold crossing (point 1) through $D_+$ and back to the downward crossing (point 2). The voltage change along the path is
\begin{equation}
V_2-V_1=\int_1^2\left(\frac{d\psi}{dD}+\frac1C\right)dD+t\int_1^2dE .
\label{eq:path}
\end{equation}
The first integrand is a function of $D$ alone, and the path starts and ends at $D=Q_T$. The outward and return contributions cancel, so
\begin{equation}
W=V_1-V_2=t(E_1-E_2).
\end{equation}
The memory comes from the ferroelectric field, which does not retrace its path.

\subsection{The two fields}

Before point 1 the device was at $D_-$ with $E=-E_c$. As $D$ rises, the field climbs by $(Q_T-D_-)/\varepsilon$, unless it first reaches $E_c$ and stays there. After $D_+$ it falls from $E_c$ in the same way. Thus
\begin{align}
E_1&=\min\left[E_c,\;\frac{Q_T-D_-}{\varepsilon}-E_c\right],\\
E_2&=\max\left[-E_c,\;E_c-\frac{D_+-Q_T}{\varepsilon}\right].
\end{align}
Using $-\max[a,b]=\min[-a,-b]$,
\begin{equation}
\frac{W}{t}=\min\left[E_c,\frac{Q_T-D_-}{\varepsilon}-E_c\right]
+\min\left[E_c,\frac{D_+-Q_T}{\varepsilon}-E_c\right].
\label{eq:rule}
\end{equation}
The cycle can reach both coercive fields if $D_+-D_-\ge2\varepsilon E_c$, which is the condition for using (\ref{eq:rule}). The full window $W=2E_ct$ is obtained when
\begin{equation}
D_+-Q_T\ge2\varepsilon E_c\quad\hbox{and}\quad Q_T-D_-\ge2\varepsilon E_c .
\label{eq:swing}
\end{equation}
Each condition says that the displacement released after a write must be enough to carry the field from one coercive value to the other. The total swing required is $4\varepsilon E_c$, whatever the value of $P_s$, provided the material can supply it.

\subsection{When polarization runs out}

If writing switches every domain, the field leaves its pinned value and continues along the line $D=\varepsilon E\pm P_s$. On return it retraces this line to $|E|=E_c$. Equation (\ref{eq:rule}) therefore still applies if $D_\pm$ are cut off at $\pm(P_s+\varepsilon E_c)$. For saturated writing, inserting these limits in (\ref{eq:swing}) gives $P_s\ge\varepsilon E_c-Q_T$ and $P_s\ge\varepsilon E_c+Q_T$, or together
\begin{equation}
P_s\ge\varepsilon E_c+|Q_T| .
\label{eq:Pcond}
\end{equation}
If instead $P_s+|Q_T|\le\varepsilon E_c$, both minima in (\ref{eq:rule}) take their second entries:
\begin{equation}
W=t\left[\frac{Q_T+P_s}{\varepsilon}+\frac{P_s-Q_T}{\varepsilon}\right]
=\frac{2P_st}{\varepsilon}.
\label{eq:Plimited}
\end{equation}
This window is limited by polarization: the fields at the two crossings, $(Q_T+P_s)/\varepsilon$ and $(Q_T-P_s)/\varepsilon$, are set by the frozen domains and do not exceed $E_c$ in magnitude. Raising $E_c$ further does not widen it.

The semiconductor can also fail to provide the swing. If it cannot supply the positive charge needed for negative $D$, then $D_-=0$ at best. With a sufficient positive write and $0<Q_T<2\varepsilon E_c$, (\ref{eq:rule}) gives only $W=Q_Tt/\varepsilon$.

\section{A worked device}

The round model parameters are $t=10$ nm, relative permittivity 30, $E_c=0.1$ V/nm and $P_s=0.2$ C/m$^2$. The interlayer is 1 nm thick with relative permittivity 4. The semiconductor has relative permittivity 12, $N_A=10^{23}$ m$^{-3}$ and $n_i=10^{16}$ m$^{-3}$ at 300 K, and $V_{FB}=0$. These give $C=0.03542$ F/m$^2$, $\psi_T=0.8334$ V, $Q_T=0.00168$ C/m$^2$ and $\varepsilon E_c=0.02656$ C/m$^2$.

The interlayer drop at threshold, from unrounded values, is $Q_T/C=0.0476$ V, and $E_ct=1$ V. The two thresholds are
\begin{align}
V_{\rm up}&=0.833+0.048+1.000=1.881\ {\rm V},\\
V_{\rm dn}&=0.833+0.048-1.000=-0.119\ {\rm V},
\end{align}
with a window of 2.000 V. A simulation that flips individual domains under gate-voltage control, written at $\pm5$ V, gives 1.995 V.

The small difference has a definite origin. A discrete domain flips when the field reaches $E_c$, and its finite step in $P$ then lowers the field slightly. Each pinned crossing therefore comes a little early in its sweep, at a lower voltage on the way up and at a higher one on the way down, and the window shrinks. If a crossing lies on a frozen segment after a partial write, the overshoot in written polarization shifts that crossing the other way, so the net error can have either sign.

\subsection{The price of a sufficient swing}

Condition (\ref{eq:swing}) requires $D_+=0.00168+2(0.02656)=0.0548$ C/m$^2$ and $D_-=0.00168-2(0.02656)=-0.0514$ C/m$^2$. With Boltzmann carriers, the surface potentials there are 1.103 V and $-0.267$ V. By (\ref{eq:V}), the least write voltages are
\begin{align}
V_+&=1.103+0.0548/0.03542+1.000\simeq3.65\ {\rm V},\\
V_-&=-0.267-0.0514/0.03542-1.000\simeq-2.72\ {\rm V}.
\end{align}
The simulation written at these voltages again gives 1.995 V. With $\pm3$ V the negative write suffices, but the positive one reaches only $D_+=0.0327$ C/m$^2$. In units of $E_c$, the second minimum in (\ref{eq:rule}) is
\begin{equation}
\frac{0.0327-0.00168}{0.02656}-1=0.168 ,
\end{equation}
so $W=(1+0.168)\times1\ {\rm V}=1.168$ V; the simulation gives 1.167 V.

These write voltages are values of the Boltzmann model. At the least $D_\pm$ it implies surface carrier densities near $3\times10^{27}$ m$^{-3}$, a hundred times or more the effective density of states in silicon, so the carriers are strongly degenerate. With silicon densities of states, Fermi--Dirac statistics raise the least positive write voltage by about 0.15 V and the magnitude of the negative one by 0.14 to 0.25 V, depending on the valence-band value adopted; quantum confinement raises both further. Quantities that depend on the written displacement shift as well: the window for $\pm3$ V falls from 1.17 V to about 1.07 V. At threshold the surface electron density is only $10^{23}$ m$^{-3}$, so the full window is not affected.

At the least $D_+$ the interlayer field is 1.55 V/nm, and the write at $-5$ V in the main example puts 3.7 V/nm across the interlayer. The example therefore illustrates the model and is not a design for a working device. Good oxide insulators break down at very roughly 1 V/nm, so the assumption of no leakage and no trapping is severe even for this partial switching.

\subsection{Too little polarization, and a finite slope}

Condition (\ref{eq:Pcond}) requires $P_s\ge0.0282$ C/m$^2$. For a square loop with $P_s=0.01$ C/m$^2$, (\ref{eq:Plimited}) gives $W=2.000\times0.01/0.02656=0.753$ V, as does the simulation.

For a smooth loop with $\delta=0.01$ V/nm and $P_s=0.2$ C/m$^2$, $\varepsilon\delta=0.002656$ C/m$^2$ and (\ref{eq:rate}) gives
\begin{equation}
W\simeq\frac{2.000}{1+2(0.002656)/0.2}=1.948\ {\rm V}.
\end{equation}
The simulation, written at $\pm12$ V (about 8 V/nm across the interlayer, far beyond breakdown), gives 1.946 V. At $P_s=0.05$ C/m$^2$ the leading formula gives 1.808 V while the roots of the branch equation give 1.793 V: the correction has the predicted negative sign. The numerical output also shows the error of (\ref{eq:rate}) falling by a factor of 7.81 from $P_s=0.4$ to 0.8 C/m$^2$, near the limiting factor of 8.

\section{What each derivation assumes}

Both derivations assume a uniform field, slow sweeps, no leakage and a semiconductor charge fixed by $\psi$. They differ in what they ask of the ferroelectric.

The first assumes saturated, symmetric branches but allows a distribution of coercive fields. Its result is a limit in $P_s$, and at finite slope the window stays below $2E_ct$ under the stated conditions. Saturation is costly: in the worked device it takes at least $D=P_s+\varepsilon E_c=0.227$ C/m$^2$. Scaling the interlayer field found above, this means $1.548\times0.227/0.0548\simeq6.4$ V/nm.

The second assumes a single coercive field but no saturation. It reaches $2E_ct$ at finite $P_s$ and gives the swing required. The two agree where they overlap. As $\delta\to0$ the hyperbolic tangent becomes a vertical step between $-P_s$ and $P_s$. At $E=E_c$ this step covers displacements from $\varepsilon E_c-P_s$ to $\varepsilon E_c+P_s$. Both $Q_T$ and $-Q_T$ lie in that range when (\ref{eq:Pcond}) holds.

\subsection{Where the absence of trapping enters}

Both derivations cancel the interlayer drop. Charge trapped at the semiconductor surface spoils this cancellation. Let a sheet charge $\sigma$ sit there, frozen during each sweep. Gauss's law now gives $D+\sigma=Q_T$ at threshold, where $D$ is the displacement in the insulators. The interlayer drop becomes $(Q_T-\sigma)/C$. Suppose negative writing leaves trapped holes, $\sigma=+s$, and positive writing leaves trapped electrons, $\sigma=-s$. If the field is still pinned at both crossings,
\begin{equation}
W=2E_ct+\frac{Q_T-s}{C}-\frac{Q_T+s}{C}=2E_ct-\frac{2s}{C}.
\end{equation}
In the second derivation, the path in (\ref{eq:path}) no longer closes in $D$. For $s=0.005$ C/m$^2$ the loss is $0.010/0.03542=0.282$ V, leaving 1.718 V; the simulation gives 1.713 V. The place of the charge matters. If it is trapped between the ferroelectric and the interlayer instead, the interlayer displacement is still $Q_T$ at both thresholds. The interlayer drop then cancels as before, and the window remains $2E_ct$ as long as the field is pinned at both crossings. That condition depends on timing. If the charge changes sign while the write voltage is still applied, the domains follow it and the pinning survives for moderate $s$. If it changes sign only afterwards, each displacement swing in the ferroelectric is shorter by $2s$; at the least write voltages the window then loses $4st/\varepsilon$, or 0.75 V for $s=0.005$ C/m$^2$.

\subsection{What the window does not promise}

The window is defined by complete sweeps, not by harmless reads. At the upper threshold the field is pinned at $E_c$, so $P=Q_T-\varepsilon E_c=-0.0249$ C/m$^2$. After the negative write at $-5$ V it was $-0.1040$ C/m$^2$. Many domains have therefore switched before the transistor reaches threshold, and reading the high-threshold state at that voltage changes its polarization. A read that leaves every domain in place must stay below the onset of switching, which lies at $D=D_-+2\varepsilon E_c$. After the $-5$ V write this is reached near $V_G=-1.5$ V (with Fermi--Dirac carriers the written polarization is nearer $-0.09$ C/m$^2$ and the onset lies between $-1.2$ and $-1.3$ V), below both thresholds. Some domains then switch back even on the return to zero gate voltage, and no read between the thresholds finds the written polarization intact. After the least negative write, by contrast, switching begins only at the upper threshold. Writing harder than (\ref{eq:swing}) requires thus gains no window in this model, and the extra polarization is given back as the gate voltage rises. The threshold itself is not harmed by this: for reads up to $V_{\rm up}$ the polarization only relaxes towards $-0.0249$ C/m$^2$, the value left by the least write, and the next upward sweep again crosses at 1.881 V. Only a read above $V_{\rm up}$ lowers the threshold. Retention during storage is a separate question, which this quasi-static model does not answer.

\section*{Calculated quantities}
\begin{verbatim}
ferroelectric thickness: 10.0 nm
ferroelectric relative permittivity: 30
coercive field: 0.100 V/nm
saturation polarization: 0.200 C/m^2
interlayer: 1.0 nm, rel. permittivity 4
interlayer capacitance: 0.03542 F/m^2
semiconductor relative permittivity: 12
doping 1.0e+23 m^-3, intrinsic 1.0e+16 m^-3, T 300 K
threshold surface potential: 0.8334 V
threshold displacement Q_T: 0.00168 C/m^2
interlayer drop at threshold: 0.0476 V
eps*E_c: 0.02656 C/m^2
least p_sat for full window: 0.02825 C/m^2
ideal window 2*E_c*t: 2.0000 V
upper threshold: simulated 1.878 V, formula 1.881 V
lower threshold: simulated -0.117 V, formula -0.119 V
simulated window, write +-5 V: 1.995 V
P after negative write: -0.1040 C/m^2
P at upper threshold: -0.0248 C/m^2
least D+ 0.05481 C/m^2, D- -0.05144 C/m^2
surface potential at D+ 1.103 V, at D- -0.267 V
least write voltages: 3.651 V and -2.719 V
interlayer field at least D+: 1.548 V/nm
simulated window at least write voltages: 1.995 V
write -2.500/2.500 V: D- -0.0440, D+ 0.0163 C/m^2, window sim 0.275 V, formula 0.269 V
write -3.000/3.000 V: D- -0.0611, D+ 0.0327 C/m^2, window sim 1.167 V, formula 1.168 V
write -2.719/3.351 V: D- -0.0514, D+ 0.0446 C/m^2, window sim 1.615 V, formula 1.614 V
p_sat 0.01 C/m^2, write +-6 V: window sim 0.753 V, formula 0.753 V
p_sat 0.02 C/m^2, write +-6 V: window sim 1.506 V, formula 1.506 V
p_sat 0.04 C/m^2, write +-6 V: window sim 1.995 V, formula 2.000 V
window with 2 nm interlayer, write +-8 V: 1.995 V
window with 5 nm ferroelectric, write +-5 V: 0.998 V
smooth loop width delta: 0.010 V/nm, write +-12 V
smooth, p_sat 0.05 C/m^2: sim 1.788 V, roots 1.7925 V, leading formula 1.8079 V
smooth, p_sat 0.10 C/m^2: sim 1.895 V, roots 1.8970 V, leading formula 1.8991 V
smooth, p_sat 0.20 C/m^2: sim 1.946 V, roots 1.9480 V, leading formula 1.9482 V
error ratio of leading formula, p_sat 0.4 to 0.8: 7.81
largest window in scan of smooth loops: 1.9936 V
trapped charge +-0.005 C/m^2: window sim 1.713 V, formula 1.718 V
\end{verbatim}
